Heavy-hole overlap and alloy scattering in the spherical Luttinger model

**Q.** You say that a heavy hole in a random alloy does not scatter like a particle in a simple parabolic band, even if the mass and the disorder are the same. What could differ? The disorder has no spin structure.

**A.** The disorder has none, but the hole states do. The top of the valence band is a quartet with angular momentum J = 3/2, and the direction of k decides which two of the four states are heavy. I count hole energy as positive and use the spherical Luttinger Hamiltonian,

H = (ħ²/2m₀) [ (γ₁ + 5γ/2) k² − 2γ (k·J)² ].

Let n = k/k. The helicity λ is the eigenvalue of n·J, so (k·J)² = λ²k².

λ = ±3/2: 5γ/2 − 9γ/2 = −2γ, so m_h = m₀/(γ₁ − 2γ)

λ = ±1/2: 5γ/2 − γ/2 = +2γ, so m_l = m₀/(γ₁ + 2γ)

A heavy hole is thus a spin-3/2 stretched along or against its own wavevector. When scattering turns k, the old internal state is in general no longer purely heavy.

**Q.** First the disorder, then. Why should it be a plain number in this quartet?

**A.** A substituted atom on a tetrahedral site, with its surroundings otherwise unchanged, has a potential of full tetrahedral symmetry. The quartet is irreducible under that symmetry, so the zone-centre matrix element is a number times the unit matrix. This is the precise sense in which the disorder has no spin structure. Distorted surroundings can add other matrices, which I leave out.

Put the average crystal into the bands. What remains is

V(r) = Σ_i (c_i − x) u(r − R_i), with ∫u d³r = ΔU Ω₀,

where c_i is 1 with probability x and 0 otherwise, and Ω₀ is the volume per alloy site. If u is short compared with the hole wavelength, then in a sample of volume L³

V_kk' = (ΔU Ω₀/L³) Σ_i (c_i − x) exp[i(k − k')·R_i].

For independent sites, ⟨(c_i − x)(c_j − x)⟩ vanishes when i ≠ j. For i = j it is x(1−x)² + (1−x)x² = x(1−x). There are L³/Ω₀ sites, so

⟨|V_kk'|²⟩ = (L³/Ω₀) x(1−x) (ΔU Ω₀/L³)² = x(1−x) ΔU² Ω₀/L³.

No angle appears. Any angular dependence of the scattering must come from the overlap of the internal states.

**Q.** Then compute that overlap. There are two final heavy states, and I do not want a result that depends on how you choose the basis in the doublet.

**A.** Build the spin-3/2 from three spins 1/2 in a symmetric state. The state with helicity +3/2 along n is ↑↑↑. Let n' be the new direction, at angle θ to n. Each spin has amplitude cos(θ/2) to point along n' and, up to a phase, sin(θ/2) to point against it. The probabilities for the two final heavy states are therefore

+3/2 along n': cos⁶(θ/2)

−3/2 along n': sin⁶(θ/2)

Write C = cos²(θ/2) and S = sin²(θ/2), with C + S = 1. Then

C³ + S³ = (C + S)³ − 3CS(C + S) = 1 − 3CS.

Since CS = (sin²θ)/4,

G(θ) = 1 − (3/4) sin²θ = (1 + 3cos²θ)/4.

Starting from helicity −3/2 exchanges C and S and gives the same sum, so the average over the initial doublet is also G.

For the basis question, use the projector on the heavy doublet,

P_k = [ (n·J)² − 1/4 ]/2,

which is 1 for λ = ±3/2 and 0 for λ = ±1/2. The overlap of an initial state ψ, summed over final heavy states, is ⟨ψ|P_k'|ψ⟩. A superposition of λ = +3/2 and −3/2 could change it through a matrix element between these two. But P_k' is quadratic in J and can change the projection along n by at most 2, while the two states differ by 3. That element is zero, so every initial state in the doublet gives G(θ).

**Q.** At θ = 180° your formula gives 1. Doesn't a hole with fixed helicity find it hard to turn back?

**A.** It would if the helicity had to be kept, since cos⁶(90°) = 0. Scalar disorder keeps the internal state instead. A spin stretched along n is stretched against −n, so after reversal it is still a heavy hole, with the opposite helicity. The suppression is at right angles, where G = 1/4. At 45° and 135° it is 0.625.

**Q.** Now the rate. How much does the overlap lower it, and compared with what?

**A.** The comparison is with a scalar band of the same mass in the same disorder, where spin is conserved and the overlap is 1. The density of states per spin and volume is

N(E) = [k²/(2π²)] dk/dE = mk/(2π²ħ²) = (2m)^(3/2) √E/(4π²ħ³),

using dk/dE = m/(ħ²k) and ħk = √(2mE). In the Born approximation the golden rule gives the scalar rate

1/τ₀ = (2π/ħ) x(1−x) ΔU² Ω₀ N_h(E).

For heavy-to-heavy scattering this is multiplied by the mean of G over the sphere. With c = cosθ,

½ ∫₋₁¹ (1 + 3c²)/4 dc = (1/8)(2 + 2) = 1/2.

So the intraband rate is 1/(2τ₀).

**Q.** Half the probability cannot disappear. Where does it go?

**A.** Into the light band. The quartet is complete, so the heavy-to-light overlap is 1 − G = (3/4) sin²θ, whose mean is also 1/2. It is multiplied by the light-hole density of states:

1/τ = (2π/ħ) x(1−x) ΔU² Ω₀ [N_h(E) + N_l(E)]/2.

Because N ∝ m^(3/2), the light term is small if m_l ≪ m_h, and the total is then close to half the scalar rate. If γ → 0 the masses become equal, N_l = N_h, and the total returns to 1/τ₀. That is as it should be, since the quartet then has no preferred internal axis.

A light hole of the same energy has the same total rate. Its overlap with heavy states is 1 − G, because the doublet-averaged overlap is a trace, symmetric in initial and final states. By completeness its overlap with light states is G. Both means are again 1/2.

**Q.** Mobility needs the momentum-relaxation rate, with its weight 1 − cosθ. That usually differs from the total rate.

**A.** Here it does not, because G is even in c:

½ ∫₋₁¹ (1 − c) G dc = 1/2 − ½ ∫₋₁¹ c(1 + 3c²)/4 dc = 1/2 − 0.

The heavy-to-heavy transport rate equals the heavy-to-heavy total rate. They are equal to each other; both are half of the scalar value.

**Q.** That weight was made for one band. With heavy and light holes exchanging particles at different velocities, I do not trust it.

**A.** Then use the coupled Boltzmann equation. With a field F along z and equilibrium distribution f₀, band b obeys

eF v_bz ∂f₀/∂E = −δf_b/τ + (scattering in).

Try δf_b = −eFτ v_bz ∂f₀/∂E, which is odd in k. Scattering into a state is governed by a sum over b' and k' of P_b'(k') δf_b'(k') at fixed energy. The Hamiltonian is even in k, so P_b'(−k') = P_b'(k'), and each term cancels against its opposite. The sum vanishes as a 4×4 matrix, so coherence within a doublet cannot revive it. The trial solution satisfies the equation, with 1/τ the full out-scattering rate including interband events.

This treats heavy and light states at the same k as separate bands, which requires ħ/τ to be small compared with their splitting.

**Q.** Your cancellation uses only evenness. What would break the equality?

**A.** A disorder strength that differs between the scattering angles θ and 180° − θ. As an example, multiply it by 1 + t cosθ. The total is unchanged, but the heavy-to-heavy transport factor becomes

1/2 − t · ½ ∫₋₁¹ c²(1 + 3c²)/4 dc = 1/2 − (t/8)(2/3 + 6/5) = 1/2 − 7t/30.

Transport and total then differ by the ratio 1 − 7t/15, which is 0.77 for t = 0.5.

I solved the coupled equation on 512 directions with the band parameters used below. For t = 0 the solution agreed with velocity times 1/(out-rate) to about 10⁻¹³ of the largest velocity. For t = 0.5 it missed by 0.114 on the same scale.

A screened charge is the stronger case. At 10¹⁶ cm⁻³ holes and as many impurities, with dielectric constant 16, a heavy hole of energy k_BT at 300 K has an intraband Born rate of 32 ps⁻¹ but a transport rate of only 0.16 ps⁻¹. These are rough values. ħ × 32 ps⁻¹ is 21 meV, comparable to k_BT, and the screening length of 48 nm is about the impurity spacing, so neither the Born approximation nor independent scattering is safe. Partial waves for the heavy mass give about 23 and 0.14 ps⁻¹ for attractive centres, so the contrast remains. The overlap G is the same; the potential favours small angles.

**Q.** Real valence bands are warped. Does the factor one half die with spherical symmetry?

**A.** The simple form of G does, but the half survives. Average P_k over a heavy-hole energy surface, weighted by the density of states. The result is unchanged by cubic rotations, and the quartet is irreducible under them, so it is a number times the unit matrix. Its trace is 2 in four dimensions, so the number is 2/4. Every initial state then finds half of N_h, whatever the direction of k. Evenness in k also survives, and with it the equality of transport and total rates.

The same grid with warped bands confirmed the factor 1/2 within 2 × 10⁻⁴ for all directions. For one initial direction, the overlap itself moved by up to 0.09 from (1 + 3cos²θ)/4. Other initial directions can give larger shifts.

**Q.** And strain? Suppose the channel is strained.

**A.** Strain along one axis does break the argument, because it splits the quartet at k = 0. In the limit where the splitting far exceeds the kinetic energy, the doublet of lowest hole energy, which the holes occupy, has the same internal states for every k. The projector no longer turns with k, the overlap is 1, and the intraband factor climbs from 1/2 back to 1. At fixed density of states that doubles the rate. But strain changes the masses too, and the density of states of that doublet is much smaller than N_h. With the spherical parameters used below, the net rate at k_BT falls, to about 0.6 of the unstrained value for a splitting of 2k_BT (where the factor is only about 0.8) and to about a third in the limit.

**Q.** Give me numbers for an unstrained case.

**A.** Take relaxed germanium-rich SiGe with x = 0.10 silicon at 300 K. Rough typical parameters are γ₁ = 12.0, γ₂ = 3.8, γ₃ = 5.0, ΔU = 0.60 eV and lattice constant 0.565 nm. The spherical average is

γ = (2γ₂ + 3γ₃)/5 = (7.6 + 15.0)/5 = 4.52,

which gives

m_h = m₀/(12.0 − 9.04) = 0.338 m₀

m_l = m₀/(12.0 + 9.04) = 0.0475 m₀

All atoms are alloy sites, so Ω₀ = a³/8 = 0.0225 nm³. The disorder strength is

x(1−x) ΔU² Ω₀ = 0.09 × 0.36 × 0.0225 ≈ 7.3 × 10⁻⁴ eV² nm³.

At E = k_BT = 25.85 meV, N_h = 0.1075 and N_l = 0.00567 per eV nm³. The rates are

scalar band: (2π/ħ) × 7.3 × 10⁻⁴ × 0.1075 → 0.750 ps⁻¹

heavy to heavy: 0.750/2 = 0.375 ps⁻¹

heavy to light: (0.750/2) × 0.00567/0.1075 = 0.020 ps⁻¹

total: 0.395 ps⁻¹

The broadening ħ/τ is 0.26 meV. The heavy-light splitting at the wavevector of a light hole with this energy is 22 meV, so treating the bands as separate is justified here.

**Q.** And the mobility?

**A.** For a nondegenerate gas, −∂f₀/∂E = f₀/k_BT. The mean drift velocity is eF⟨v_z²τ⟩/k_BT, with v_z² averaging to 2E/(3m) over directions. With u = E/k_BT and N ∝ √u,

μ = (e/m)(2/3) ∫u^(3/2) τ e^(−u) du / ∫u^(1/2) e^(−u) du = (e/m) ∫u^(3/2) τ e^(−u) du / Γ(5/2),

because Γ(5/2) = (3/2)Γ(3/2). Here τ = τ(k_BT) u^(−1/2), so the last integral is τ(k_BT)Γ(2) = τ(k_BT), and

⟨τ⟩ = τ(k_BT)/Γ(5/2) = 1/(0.3947 ps⁻¹ × 1.329) = 1.91 ps.

The alloy-limited heavy-hole mobility is e⟨τ⟩/m_h = 9900 cm²/Vs. A scalar band would give 5200 cm²/Vs. The ratio is 0.750/0.395 = 1.9 rather than 2, because of heavy-to-light scattering.

Light holes have the same ⟨τ⟩ but a smaller mass, hence 70,500 cm²/Vs. They are 5.0 % of the holes, so the average is

0.950 × 9900 + 0.050 × 70,500 ≈ 13,000 cm²/Vs,

and more than a quarter of the current is carried by one hole in twenty.

**Q.** No such alloy will show me 13,000 cm²/Vs at room temperature.

**A.** I would not expect it to: this is the limit set by alloy disorder alone. The largest omission I sized is phonons. With rough couplings, an acoustic deformation potential of 4.6 eV and an optical coupling of 90 eV/nm to a 37 meV phonon, both taken as scalar in the quartet, the mobility falls to about 3600 cm²/Vs. That is still well above the roughly 1900 cm²/Vs measured in pure germanium, so this treatment understates the phonon scattering. Taking the couplings as scalar also halves the phonon rates, and without that halving the same couplings give about 2100. The figure 3600 is not a prediction for a real alloy. At 77 K the alloy limit rises as T^(−1/2) to 25,600 cm²/Vs, and phonons lower it to about 20,000, so alloy scattering outweighs phonon scattering there within this model. Neither figure includes charged impurities. At 300 K and 10¹⁶ cm⁻³ their Born transport rate of 0.16 ps⁻¹, for a heavy hole at k_BT, is about 40 % of the alloy rate. At 77 K, with the same density of ionized impurities, it exceeds the alloy rate. The value of ΔU is also uncertain, and the rate goes as its square: a 20 % larger ΔU raises the rate by 44 %. A strained channel breaks the symmetry assumption itself: the overlap factor rises toward 1, but the density of states falls more, so in this model the net alloy rate goes down.

**Q.** Are the other approximations of similar weight?

**A.** The ones I sized are smaller. The distorted surroundings left out at the start are not among them. Each change below is relative to the spherical Born result at 300 K.

- Warping raises the heavy-hole density of states by 11 % and lowers the alloy mobility by 4 %.
- Treating one site as a uniform sphere with the heavy mass, corrections beyond the Born approximation change the rate by +14 % for an attractive site and −12 % for a repulsive one when that site carries the full ΔU. Measured from the average crystal, where the two kinds of site carry (1 − x)ΔU and −xΔU, the changes are about +11 % and −10 %.
- A split-off band 0.28 eV away changes the total heavy-hole rate at k_BT by 0.5 %. In the spherical model it mixes only with light holes, since it has no states of helicity ±3/2. The light holes themselves are affected much more: their mobility falls by about 23 %, and the mobility of all holes by 3 to 4 %.
- The finite size of the site potential lowers the intraband rate by 0.3 % and separates transport from total rate by 0.1 %.
- Fermi statistics at 10¹⁶ cm⁻³ change the mobility by 0.03 %.

The values of the worked example are in the numerical output.

Computed values

```
Luttinger g1, g2, g3 (rough): 12.0, 3.8, 5.0
spherical average g: 4.52
hh mass, lh mass: 0.338, 0.0475 m0
silicon fraction x: 0.10;  temperature: 300 K
site potential difference dU (rough): 0.60 eV
lattice constant: 0.565 nm; site volume: 0.0225 nm^3
kT: 25.85 meV
disorder strength x(1-x)dU^2*volume: 7.305e-04 eV^2 nm^3
hh dos per spin at kT: 0.1075 1/(eV nm^3)
lh dos per spin at kT: 0.00567 1/(eV nm^3)
overlap at 0 deg: 1.000
overlap at 45 deg: 0.625
overlap at 90 deg: 0.250
overlap at 135 deg: 0.625
overlap at 180 deg: 1.000
spherical mean of overlap: 0.5000
rate at kT, scalar band (no overlap): 0.7499 1/ps
rate at kT, hh to hh: 0.3749 1/ps
transport rate at kT, hh to hh: 0.3749 1/ps
rate at kT, hh to lh: 0.0198 1/ps
total rate at kT, hh or lh: 0.3947 1/ps
Boltzmann misfit, spherical: 5.1e-14; warped: 6.8e-14
Boltzmann misfit, angle-dependent control: 0.114
mean relaxation time: 1.906 ps
alloy mobility, hh, scalar band: 5223 cm2/Vs
alloy mobility, hh, full: 9922 cm2/Vs
alloy mobility, lh, full: 70526 cm2/Vs
fraction of holes in lh band: 5.01 %
alloy mobility, all holes, 300 K: 12960 cm2/Vs
acoustic potential (rough): 4.6 eV; modulus: 130 GPa
optical coupling (rough): 90 eV/nm
optical phonon: 37 meV; mass density: 5300 kg/m^3
mobility with phonons, 300 K: 3583 cm2/Vs
alloy mobility, all holes, 77 K: 25580 cm2/Vs
mobility with phonons, 77 K: 20217 cm2/Vs
warping: hh dos ratio warped/spherical: 1.112
warping: alloy mobility ratio warped/spherical: 0.961
warping: largest change of overlap, one initial k: 0.094
split-off energy (rough): 0.28 eV
split-off: hh-to-lh rate factor at kT: 1.097
split-off: change of total hh rate: 0.49 %
hole and impurity density: 1e+16 1/cm^3; eps_r: 16
impurity total rate at kT, hh to hh: 32.452 1/ps
impurity transport rate at kT, hh to hh: 0.1614 1/ps
Fermi statistics: mobility change: -0.028 %
site radius: 0.175 nm; hh wavenumber at kT: 0.479 1/nm
finite range: hh-to-hh rate factor: 0.9972
finite range: transport/total ratio: 0.9987
beyond Born, attractive site: rate factor 1.145
beyond Born, repulsive site: rate factor 0.881
broadening hbar*rate at kT: 0.260 meV
hh-lh splitting at lh wavenumber: 22.2 meV
```
